**Steady uptake of an absorbing disc in an inert mask**

The program tests the total uptake \(Q=4DcR\) and the mean growth rate \(v=4\Omega Dc/(\pi R)\). Here \(D\) is the gas diffusivity, \(c\) the far concentration, \(R\) the disc radius and \(\Omega\) the solid volume per captured molecule. It solves the surface integral equation on concentric rings and asserts agreement with the derived uptake, flux profile and depletion field. Finite differences and quadrature test the closed-form field and the disc integrals. Further assertions cover the uptake bounds for a finite surface rate constant \(k\), the growth exponents in both limits, and the correction for a supply plane at finite height. In units with \(D=c=R=1\), the computed uptake is 4.0000, and the growth exponent is −0.997 at \(kR/D=1000\) and −0.008 at \(kR/D=0.01\). For the GaAs example with \(R=200\) µm, the ideal mean rate is 2.31 nm/s and finite surface kinetics lowers it to 1.98 nm/s.

## Numerical check

```python
"""
Result under test: steady diffusion to an absorbing disc in an inert mask
has total uptake Q = 4 D c R, so the mean growth rate is
v = 4 Omega D c / (pi R).
D: gas diffusivity, c: far concentration, R: disc radius,
Omega: solid volume per captured molecule, k: surface rate constant,
delta: height of the plane where the gas is held at concentration c.
The tests use units with D = c = R = 1; then kappa = k R / D.
The numerical side solves the surface integral equation on rings:
flux/k + integral of flux/(2 pi D distance) = c.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ellipe, ellipk


def disc_potential(a, rho):
    """Integral of 1/distance over a disc of radius a, in-plane point rho."""
    m = (np.minimum(a, rho) / np.maximum(a, rho)) ** 2
    inside = 4 * a * ellipe(m)
    outside = 4 * rho * (ellipe(m) - (1 - m) * ellipk(m))
    return np.where(rho < a, inside, outside)


def ring_average(a, rho, height):
    """Mean of 1/distance from a ring of radius a to a point off its plane."""
    s2 = (rho + a) ** 2 + height ** 2
    return 2 / np.pi * ellipk(4 * rho * a / s2) / np.sqrt(s2)


def solve_disc(kappa=np.inf, delta=None, n=240):
    """Return total uptake, ring fluxes, ring edges, midpoints and areas."""
    edges = 1 - (1 - np.linspace(0, 1, n + 1)) ** 3
    mid = 0.5 * (edges[1:] + edges[:-1])
    areas = np.pi * np.diff(edges) * (edges[1:] + edges[:-1])
    pot = disc_potential(edges[None, :], mid[:, None])
    matrix = np.diff(pot, axis=1) / (2 * np.pi)
    if delta is not None:
        last = 200
        for j in range(1, last + 1):
            weight = 2 * (-1) ** j * (0.5 if j == last else 1.0)
            image = ring_average(mid[None, :], mid[:, None], 2 * j * delta)
            matrix += weight * image * areas[None, :] / (2 * np.pi)
    matrix += np.eye(n) / kappa
    flux = np.linalg.solve(matrix, np.ones(n))
    return np.sum(flux * areas), flux, edges, mid, areas


def depletion(rho, z):
    """Derived closed form of (c - concentration)/c for R = 1."""
    total = np.hypot(rho - 1, z) + np.hypot(rho + 1, z)
    return 2 / np.pi * np.arcsin(min(1.0, 2 / total))


def uptake_bounds(kappa):
    """Derived lower and upper bounds on the uptake at finite kappa."""
    surface = 1 / (np.pi * kappa)
    return 1 / (8 / (3 * np.pi ** 2) + surface), 1 / (0.25 + surface)


def layer_factor(ratio):
    """Derived uptake gain for a supply plane at height R/ratio."""
    return 1 / (1 - 2 * np.log(2) / np.pi * ratio)


# Disc integrals against direct quadrature in polar form about the point
direct_in = quad(lambda p: -0.6 * np.cos(p)
                 + np.sqrt(1 - (0.6 * np.sin(p)) ** 2), 0, 2 * np.pi)[0]
half_angle = np.arcsin(1 / 1.7)
direct_out = quad(lambda p: 2 * np.sqrt(max(0.0, 1 - (1.7 * np.sin(p)) ** 2)),
                  -half_angle, half_angle)[0]
assert abs(disc_potential(1.0, 0.6) - direct_in) < 1e-7
assert abs(disc_potential(1.0, 1.7) - direct_out) < 1e-6
self_energy = quad(lambda r: 2 * np.pi * r * float(disc_potential(1.0, r)),
                   0, 1)[0]
assert abs(self_energy - 16 * np.pi / 3) < 1e-6

# Closed-form field: complex-source integral, Laplace equation, boundaries
for rho, z in [(0.4, 0.3), (1.3, 0.5), (2.0, 1.5)]:
    integral = quad(lambda s: (1 / np.sqrt(rho ** 2 + (z + 1j * s) ** 2)).real,
                    -1, 1)[0] / np.pi
    assert abs(integral - depletion(rho, z)) < 1e-8
    h = 1e-3
    centre = depletion(rho, z)
    up, down = depletion(rho + h, z), depletion(rho - h, z)
    laplacian = ((up + down - 2 * centre) / h ** 2 + (up - down) / (2 * h * rho)
                 + (depletion(rho, z + h) + depletion(rho, z - h)
                    - 2 * centre) / h ** 2)
    assert abs(laplacian) < 1e-4
h = 1e-4
assert abs(depletion(0.5, 0.0) - 1) < 1e-7
assert abs(depletion(1.5, h) - depletion(1.5, 0.0)) / h < 1e-3
slope_disc = (depletion(0.5, 0.0) - depletion(0.5, h)) / h
assert abs(slope_disc - 2 / (np.pi * np.sqrt(0.75))) < 1e-3

# Total uptake, flux profile and field from the integral equation
ideal_uptake, flux, edges, mid, areas = solve_disc()
assert abs(ideal_uptake / 4 - 1) < 2e-3
inner = mid < 0.95
profile = 2 / (np.pi * np.sqrt(1 - mid ** 2))
assert np.max(np.abs(flux[inner] / profile[inner] - 1)) < 5e-3
cumulative = np.concatenate([[0], np.cumsum(flux * areas)])
rim_numeric = 1 - np.interp(0.9, edges, cumulative) / ideal_uptake
rim_formula = np.sqrt(1 - 0.9 ** 2)
assert abs(rim_numeric - rim_formula) < 3e-3
for rho, z in [(0.7, 0.6), (10.0, 0.0)]:
    summed = np.sum(flux * areas * ring_average(mid, rho, z)) / (2 * np.pi)
    assert abs(summed / depletion(rho, z) - 1) < 3e-3
assert abs(depletion(10.0, 0.0) / (2 / (10 * np.pi)) - 1) < 3e-3

# Finite surface rate: bounds (slack covers ring discretization) and exponents
for kappa in [0.1, 1.0, 10.0, 100.0]:
    low, high = uptake_bounds(kappa)
    value = solve_disc(kappa)[0]
    assert low * (1 - 1e-3) < value < high * (1 + 1e-3)


def growth_exponent(kappa):
    """d ln(mean growth rate) / d ln R at fixed k and D."""
    step = 1.1
    ratio = solve_disc(kappa * step)[0] / solve_disc(kappa / step)[0]
    return np.log(ratio) / np.log(step ** 2) - 1


exponent_large = growth_exponent(1000.0)
exponent_small = growth_exponent(0.01)
assert abs(exponent_large + 1) < 0.02
assert abs(exponent_small) < 0.02

# Supply plane at finite height, full image sum against the leading formula
layer_numeric = solve_disc(delta=1 / 0.3)[0] / ideal_uptake
assert abs(layer_numeric / layer_factor(0.3) - 1) < 4e-3

# Worked example: rough typical values for GaAs growth at 1 atmosphere
temperature = 900.0             # K
total_pressure = 760.0          # Torr
precursor_pressure = 0.003      # Torr, at the mask far from the disc
D = 2.5e-4                      # m2/s
kinetic_length = 20e-6          # m, equal to D/k
delta = 5e-3                    # m
R = 200e-6                      # m
lattice = 0.565e-9              # m, cubic cell with four GaAs units
gas_speed = 0.1                 # m/s at height delta
cool_gas = 400.0                # K at height delta
molar_mass = 114.8e-3           # kg/mol, trimethylgallium

omega = lattice ** 3 / 4
c = precursor_pressure * const.torr / (const.k * temperature)
k = D / kinetic_length
Q = 4 * D * c * R
v = omega * Q / (np.pi * R ** 2)
kappa = R / kinetic_length
real_uptake, real_flux = solve_disc(kappa)[:2]
low, high = uptake_bounds(kappa)
shear_length = np.sqrt(D * delta / gas_speed)
mean_speed = np.sqrt(8 * const.R * temperature / (np.pi * molar_mass))
free_path = 3 * D / mean_speed
gas_drop = (temperature - cool_gas) * R / delta

print("TESTS (D = c = R = 1)")
print(f"uptake from integral equation: {ideal_uptake:.4f} (formula 4)")
print(f"uptake share outside 0.9 R, numerical: {rim_numeric:.4f}")
print(f"uptake share outside 0.9 R, formula: {rim_formula:.4f}")
print(f"growth exponent at kR/D = 1000: {exponent_large:.4f}")
print(f"growth exponent at kR/D = 0.01: {exponent_small:.4f}")
print(f"layer gain at R/delta = 0.3, numerical: {layer_numeric:.4f}")
print(f"layer gain at R/delta = 0.3, formula: {layer_factor(0.3):.4f}")
print("EXAMPLE INPUTS (rough typical values)")
print(f"temperature: {temperature:.0f} K")
print(f"total pressure: {total_pressure:.0f} Torr")
print(f"precursor partial pressure: {precursor_pressure:.3f} Torr")
print(f"diffusivity D: {D * 1e4:.2f} cm2/s")
print(f"kinetic length D/k: {kinetic_length * 1e6:.0f} um")
print(f"supply height delta: {delta * 1e3:.1f} mm")
print(f"disc radius R: {R * 1e6:.0f} um")
print(f"lattice constant: {lattice * 1e9:.3f} nm")
print(f"gas speed at delta: {gas_speed * 100:.0f} cm/s")
print(f"gas temperature at delta: {cool_gas:.0f} K")
print("EXAMPLE RESULTS")
print(f"volume per GaAs unit: {omega * 1e27:.5f} nm3")
print(f"precursor concentration: {c * 1e-6:.3e} cm^-3")
print(f"surface rate constant k: {k * 100:.0f} cm/s")
print(f"ideal total uptake: {Q:.3e} molecules/s")
print(f"ideal mean growth rate: {v * 1e9:.3f} nm/s")
print(f"ideal mean growth rate: {v * 3600e6:.2f} um/h")
print(f"ideal central growth rate: {v * flux[0] / ideal_uptake * np.pi * 1e9:.3f}"
      " nm/s")
print(f"small-disc plateau Omega k c: {omega * k * c * 1e9:.2f} nm/s")
print(f"crossover radius 4D/(pi k): {4 * kinetic_length / np.pi * 1e6:.1f} um")
print("R (um), ideal rate (nm/s), finite-k rate (nm/s), local exponent")
for radius in [10e-6, 50e-6, 100e-6, 200e-6, 400e-6]:
    kap = radius / kinetic_length
    ideal = 4 * omega * D * c / (np.pi * radius)
    actual = omega * D * c / (np.pi * radius) * solve_disc(kap)[0]
    print(f"{radius * 1e6:.0f}, {ideal * 1e9:.3f}, {actual * 1e9:.3f}, "
          f"{growth_exponent(kap):.3f}")
print(f"NEGLECTED EFFECTS AT R = {R * 1e6:.0f} um")
print(f"finite-k uptake / ideal: {real_uptake / 4:.4f}")
print(f"lower and upper bounds on it: {low / 4:.4f}, {high / 4:.4f}")
print(f"finite-k centre rate / mean: {real_flux[0] * np.pi / real_uptake:.3f}")
print(f"gain from finite supply height (perfect capture): {100 * (layer_factor(R / delta) - 1):.2f} %")
print(f"shear length: {shear_length * 1e3:.2f} mm")
print("gain if supply sits at the shear length (perfect capture): "
      f"{100 * (layer_factor(R / shear_length) - 1):.2f} %")
print(f"persistence length 3D/speed (estimate): {free_path * 1e6:.2f} um")
print(f"persistence length / R: {100 * free_path / R:.2f} %")
print(f"gas temperature drop over height R: {gas_drop:.0f} K")
print(f"that drop / temperature: {100 * gas_drop / temperature:.1f} %")
print(f"depletion at distance 10 R (perfect capture, remote supply): {100 * depletion(10.0, 0.0):.2f} %")
print(f"diffusion time R^2/D: {R ** 2 / D * 1e3:.2f} ms")
print(f"gas-to-solid volume ratio Omega c: {omega * c:.2e}")
print(f"time to grow 0.01 R at ideal mean rate: {0.01 * R / v:.0f} s")
print("every check passed")
```

Printed output:

```
TESTS (D = c = R = 1)
uptake from integral equation: 4.0000 (formula 4)
uptake share outside 0.9 R, numerical: 0.4359
uptake share outside 0.9 R, formula: 0.4359
growth exponent at kR/D = 1000: -0.9974
growth exponent at kR/D = 0.01: -0.0084
layer gain at R/delta = 0.3, numerical: 1.1493
layer gain at R/delta = 0.3, formula: 1.1526
EXAMPLE INPUTS (rough typical values)
temperature: 900 K
total pressure: 760 Torr
precursor partial pressure: 0.003 Torr
diffusivity D: 2.50 cm2/s
kinetic length D/k: 20 um
supply height delta: 5.0 mm
disc radius R: 200 um
lattice constant: 0.565 nm
gas speed at delta: 10 cm/s
gas temperature at delta: 400 K
EXAMPLE RESULTS
volume per GaAs unit: 0.04509 nm3
precursor concentration: 3.219e+13 cm^-3
surface rate constant k: 1250 cm/s
ideal total uptake: 6.438e+12 molecules/s
ideal mean growth rate: 2.310 nm/s
ideal mean growth rate: 8.32 um/h
ideal central growth rate: 1.155 nm/s
small-disc plateau Omega k c: 18.14 nm/s
crossover radius 4D/(pi k): 25.5 um
R (um), ideal rate (nm/s), finite-k rate (nm/s), local exponent
10, 46.199, 12.757, -0.296
50, 9.240, 5.888, -0.666
100, 4.620, 3.544, -0.792
200, 2.310, 1.983, -0.876
400, 1.155, 1.060, -0.928
NEGLECTED EFFECTS AT R = 200 um
finite-k uptake / ideal: 0.8587
lower and upper bounds on it: 0.8278, 0.8871
finite-k centre rate / mean: 0.622
gain from finite supply height (perfect capture): 1.80 %
shear length: 3.54 mm
gain if supply sits at the shear length (perfect capture): 2.56 %
persistence length 3D/speed (estimate): 1.84 um
persistence length / R: 0.92 %
gas temperature drop over height R: 20 K
that drop / temperature: 2.2 %
depletion at distance 10 R (perfect capture, remote supply): 6.38 %
diffusion time R^2/D: 0.16 ms
gas-to-solid volume ratio Omega c: 1.45e-09
time to grow 0.01 R at ideal mean rate: 866 s
every check passed
```
